# Zone-centre Γ9 hole masses of wurtzite GaN and their range: a program that tests the result

```python
"""Zone-centre Gamma9 hole masses of wurtzite GaN.

Result under test (masses in m0, A7 = 0, Gamma9 apart from Gamma7):
    m_par = -1/(A1+A3) along c,   m_perp = -1/(A2+A4) in the plane.
A1..A6 : valence-band parameters in units of C = hbar^2/(2 m0)
A7     : coupling linear in k (eV nm)
d1     : crystal-field splitting; d2, d3 : spin-orbit parameters (eV)
The masses are found by diagonalizing the six-band Hamiltonian, built from
L=1 and spin matrices, and are compared with the closed formulas.
Wavevectors are in 1/nm and energies in eV; hole energy is counted downward.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq

C = sc.hbar**2 / (2 * sc.m_e) / sc.e * 1e18
KB = sc.k / sc.e
T_USE = 300.0
KT = KB * T_USE

GAN = dict(A1=-7.21, A2=-0.44, A3=6.68, A4=-3.46, A5=-3.4, A6=-4.9,
           A7=0.0, d1=0.010, d2=0.017 / 3, d3=0.017 / 3)
A7_ROUGH = 0.009

# Orbital order: projection +1, 0, -1; spin order: up, down.
Jz = np.diag([1.0, 0.0, -1.0])
Jp = np.array([[0, 1, 0], [0, 0, 1], [0, 0, 0]], dtype=float)
Jm = Jp.T
I2, I3 = np.eye(2), np.eye(3)
sz = np.diag([1.0, -1.0])
sp = np.array([[0.0, 1.0], [0.0, 0.0]])
sm = sp.T


def hamiltonian(kx, ky, kz, p):
    """Six-band matrix; the wavevector components may be arrays."""
    kx, ky, kz = np.broadcast_arrays(kx, ky, kz)
    kx, ky, kz = [np.asarray(q, float)[..., None, None] for q in (kx, ky, kz)]
    kp, km, kt2 = kx + 1j * ky, kx - 1j * ky, kx**2 + ky**2
    h0 = (p['d1'] * np.kron(Jz @ Jz, I2) + p['d2'] * np.kron(Jz, sz)
          + np.sqrt(2) * p['d3'] * (np.kron(Jp, sm) + np.kron(Jm, sp)))
    anti_p, anti_m = Jz @ Jp + Jp @ Jz, Jz @ Jm + Jm @ Jz
    orb = (C * (p['A1'] * kz**2 + p['A2'] * kt2) * np.kron(I3, I2)
           + C * (p['A3'] * kz**2 + p['A4'] * kt2) * np.kron(Jz @ Jz, I2)
           - C * p['A5'] * (km**2 * np.kron(Jp @ Jp, I2)
                            + kp**2 * np.kron(Jm @ Jm, I2))
           - C * p['A6'] * kz * (km * np.kron(anti_p, I2)
                                 + kp * np.kron(anti_m, I2))
           + 1j * p['A7'] * (km * np.kron(Jp, I2) - kp * np.kron(Jm, I2)))
    return h0 + orb


def gamma9_energy(kx, ky, kz, p):
    """Mean energy of the two states with most Gamma9 character."""
    e, v = np.linalg.eigh(hamiltonian(kx, ky, kz, p))
    weight = abs(v[0])**2 + abs(v[5])**2
    return e[np.argsort(weight)[-2:]].mean()


def inverse_mass(theta, phi, p, k=1e-3):
    """Inverse hole mass from the energy change at a small wavevector."""
    kv = k * np.array([np.sin(theta) * np.cos(phi),
                       np.sin(theta) * np.sin(phi), np.cos(theta)])
    return -(gamma9_energy(*kv, p) - gamma9_energy(0, 0, 0, p)) / (C * k**2)


def splitting_det(p):
    return p['d2'] * (p['d1'] + p['d2']) - p['d3']**2


inv_par = -(GAN['A1'] + GAN['A3'])
inv_perp = -(GAN['A2'] + GAN['A4'])
m_par, m_perp = 1 / inv_par, 1 / inv_perp
E9 = GAN['d1'] + GAN['d2']

# Zone-centre levels and the symmetry of the top doublet.
lev, vec = np.linalg.eigh(hamiltonian(0, 0, 0, GAN))
half = (GAN['d1'] - GAN['d2']) / 2
root = np.sqrt(half**2 + 2 * GAN['d3']**2)
assert np.allclose(lev, np.repeat([half - root, half + root, E9], 2),
                   atol=1e-12)
total_jz = np.kron(Jz, I2) + np.kron(I3, sz) / 2
top = vec[:, 4:]
proj = np.linalg.eigvalsh(top.conj().T @ total_jz @ top)
assert np.allclose(proj, [-1.5, 1.5], atol=1e-8)

# Masses in several directions and for several sets of splittings.
sets = [(GAN['d1'], GAN['d2'], GAN['d3']), (0.030, 0.004, 0.007),
        (-0.020, 0.006, 0.005)]
for d1, d2, d3 in sets:
    q = dict(GAN, d1=d1, d2=d2, d3=d3)
    for theta in (0.0, 0.6, 1.1, np.pi / 2):
        for phi in (0.0, 0.4, 1.3):
            want = inv_par * np.cos(theta)**2 + inv_perp * np.sin(theta)**2
            assert abs(inverse_mass(theta, phi, q) / want - 1) < 2e-4
    # Linear coupling: second-order change of the in-plane mass.
    q7 = dict(q, A7=A7_ROUGH)
    want = inv_perp - A7_ROUGH**2 * d2 / (C * splitting_det(q))
    assert abs(inverse_mass(np.pi / 2, 0.7, q7) / want - 1) < 2e-4
    assert abs(inverse_mass(0.0, 0.0, q7) / inv_par - 1) < 2e-4
num_par = 1 / inverse_mass(0.0, 0.0, GAN)
num_perp = 1 / inverse_mass(np.pi / 2, 0.0, GAN)
m_perp_a7 = 1 / inverse_mass(np.pi / 2, 0.0, dict(GAN, A7=A7_ROUGH))

# Along c the parabola holds also far from the zone centre.
for kz in (0.3, 1.0, 2.0):
    assert abs(gamma9_energy(0, 0, kz, GAN) - E9 + C * inv_par * kz**2) < 1e-10

# In the plane: coefficient of the quartic term.
quartic = GAN['A5']**2 * E9 / (2 * splitting_det(GAN))
t = 1e-6
num_quartic = (gamma9_energy(np.sqrt(t / C), 0, 0, GAN) - E9
               + inv_perp * t) / t**2
assert abs(num_quartic / quartic - 1) < 5e-3


def top_hole_energy(k):
    """Hole energy of the highest band at in-plane wavevector k."""
    return E9 - np.linalg.eigvalsh(hamiltonian(k, 0, 0, GAN))[-1]


t10 = 0.1 * inv_perp / quartic
k10 = np.sqrt(t10 / C)
e10 = top_hole_energy(k10)
dev10 = 1 - e10 / (inv_perp * t10)
assert abs(dev10 - 0.1) < 0.03


def energy_mass(e_hole):
    k = brentq(lambda x: top_hole_energy(x) - e_hole, 1e-5, 5.0, xtol=1e-13)
    return C * k**2 / e_hole, k


hole_energies = [1e-4, 1e-3, 5e-3, KT]
mass_table = [energy_mass(e) for e in hole_energies]
assert all(a[0] < b[0] for a, b in zip(mass_table, mass_table[1:]))
# Without A5 the Gamma9 state keeps its in-plane parabola. Another band can
# still rise above it, so A5 is not the only cause of the top-band growth.
k_hot = mass_table[-1][1]
assert abs(gamma9_energy(k_hot, 0, 0, dict(GAN, A5=0.0)) - E9
           + C * inv_perp * k_hot**2) < 1e-10

# Without spin-orbit splitting the zone-centre in-plane masses differ.
no_so = dict(GAN, d2=0.0, d3=0.0)
k = 1e-3
e = np.linalg.eigvalsh(hamiltonian(k, 0, 0, no_so))
m_no_so = [-C * k**2 / (e[i] - no_so['d1']) for i in (5, 3)]
s = GAN['A2'] + GAN['A4']
assert np.allclose(m_no_so, [-1 / (s - GAN['A5']), -1 / (s + GAN['A5'])],
                   rtol=1e-4)

# Sensitivity of the c-axis mass to a one per cent change of A1.
m_sens = [1 / inverse_mass(0, 0, dict(GAN, A1=f * GAN['A1']))
          for f in (1.01, 0.99)]


def thermal_density(p, nk=100, nu=40, kmax=6.0):
    """Effective valence density of states (cm^-3) from all six bands."""
    x, wx = np.polynomial.legendre.leggauss(nk)
    u, wu = np.polynomial.legendre.leggauss(nu)
    kr, wk = kmax * (x + 1) / 2, kmax * wx / 2
    u, wu = (u + 1) / 2, wu / 2
    K, U = np.meshgrid(kr, u, indexing='ij')
    bands = np.linalg.eigvalsh(hamiltonian(K * np.sqrt(1 - U**2), 0, K * U, p))
    boltz = np.exp((bands - p['d1'] - p['d2']) / KT).sum(axis=-1)
    return 1e21 * 4 * np.pi / (2 * np.pi)**3 * ((wk * kr**2) @ boltz @ wu)


unit_density = 1e21 * (KT / (4 * np.pi * C))**1.5
plain = dict(GAN, A5=0.0, A6=0.0, d3=0.0)
closed = 2 * unit_density * (
    (1 + np.exp(-2 * GAN['d2'] / KT)) * np.sqrt(m_par) * m_perp
    + np.exp(-E9 / KT) / np.sqrt(-GAN['A1']) / (-GAN['A2']))
assert abs(thermal_density(plain) / closed - 1) < 1e-5
nv_full = thermal_density(GAN)
assert abs(thermal_density(GAN, 160, 70, 7.0) / nv_full - 1) < 1e-4
m_dos9 = (m_par * m_perp**2)**(1 / 3)
nv_parabola = 2 * unit_density * m_dos9**1.5
m_dos_full = (nv_full / (2 * unit_density))**(2 / 3)
p_typical = 5e17

# Weak-coupling polaron: energy shift per alpha is -(1 + k^2/6 + ...),
# in units of the phonon energy and its natural wavevector.


def polaron_shift(x):
    def f(q):
        return np.log1p(4 * x * q / (q * q - 2 * x * q + 1)) / (2 * x * q)
    return -(quad(f, 0, 1, epsabs=1e-12)[0]
             + quad(f, 1, np.inf, epsabs=1e-12)[0]) / np.pi


x = 0.1
assert abs((-polaron_shift(x) - 1) / x**2 - 1 / 6) < 2e-3
EPS_INF, EPS_0, E_LO = 5.3, 9.5, 0.091
coulomb = sc.e / (4 * np.pi * sc.epsilon_0) * 1e9


def alpha(m):
    return (coulomb * (1 / EPS_INF - 1 / EPS_0) / (2 * E_LO)
            * np.sqrt(E_LO * m / C))


print("INPUTS (A5, A6, A7, splittings: rough typical values)")
print("A1, A2, A3, A4 =", *[GAN[n] for n in ('A1', 'A2', 'A3', 'A4')])
print("A5, A6 =", GAN['A5'], GAN['A6'])
print(f"hbar^2/(2 m0) = {C:.5f} eV nm^2")
print(f"crystal-field splitting d1 = {1e3*GAN['d1']:.2f} meV")
print(f"spin-orbit d2 = d3 = {1e3*GAN['d2']:.3f} meV")
print("ZONE CENTRE")
print(f"Gamma9 level = {1e3*lev[5]:.3f} meV")
print(f"upper Gamma7 level = {1e3*lev[3]:.3f} meV")
print(f"lower Gamma7 level = {1e3*lev[1]:.3f} meV")
print(f"Gamma9 minus upper Gamma7 = {1e3*(lev[5]-lev[3]):.3f} meV")
print(f"-(A1+A3) = {inv_par:.3f}, -(A2+A4) = {inv_perp:.3f}")
print(f"mass along c: formula {m_par:.4f}, matrix {num_par:.4f} m0")
print(f"mass in plane: formula {m_perp:.4f}, matrix {num_perp:.4f} m0")
print(f"mass along c, |A1| up 1 percent = {m_sens[0]:.3f} m0")
print(f"mass along c, |A1| down 1 percent = {m_sens[1]:.3f} m0")
print(f"linear coupling A7 (rough) = {A7_ROUGH:.3f} eV nm")
print(f"in-plane mass with A7 = {m_perp_a7:.4f} m0")
print(f"no spin-orbit: in-plane masses = {m_no_so[0]:.3f},"
      f" {m_no_so[1]:.3f} m0")
print("RANGE OF THE IN-PLANE MASS (A7 = 0)")
print(f"quartic coefficient A5^2 E9/(2D) = {quartic/1e3:.4f} per meV")
print(f"k for 10 percent quartic term = {k10:.4f} 1/nm")
print(f"hole energy there = {1e3*e10:.3f} meV")
print(f"same energy as temperature = {e10/KB:.1f} K")
print(f"true deviation there = {100*dev10:.2f} percent")
for eh, (m, kk) in zip(hole_energies, mass_table):
    print(f"hole energy {1e3*eh:.2f} meV: k = {kk:.4f} 1/nm,"
          f" energy mass = {m:.3f} m0")
print("USE AT ROOM TEMPERATURE")
print(f"T = {T_USE:.0f} K, kT = {1e3*KT:.2f} meV")
print(f"density-of-states mass, Gamma9 parabola = {m_dos9:.3f} m0")
print(f"Nv, Gamma9 parabola = {nv_parabola:.3e} cm^-3")
print(f"Nv, all six bands = {nv_full:.3e} cm^-3")
print(f"ratio of the two Nv = {nv_full/nv_parabola:.2f}")
print(f"equivalent single-doublet mass = {m_dos_full:.3f} m0")
print(f"typical hole density (rough) = {p_typical:.1e} cm^-3")
print(f"hole density / Nv (six bands) = {p_typical/nv_full:.4f}")
print("POLARON SIZE (rough, isotropic weak coupling)")
print(f"eps_inf = {EPS_INF}, eps_0 = {EPS_0}, phonon = {1e3*E_LO:.0f} meV")
for name, m in (("isotropic band of mass m_par", m_par),
                ("isotropic band of mass m_perp", m_perp)):
    print(f"{name}: alpha = {alpha(m):.2f},"
          f" mass increase about {100*alpha(m)/6:.0f} percent")
print("ALL CHECKS PASSED")
```

Running it gives:

```
INPUTS (A5, A6, A7, splittings: rough typical values)
A1, A2, A3, A4 = -7.21 -0.44 6.68 -3.46
A5, A6 = -3.4 -4.9
hbar^2/(2 m0) = 0.03810 eV nm^2
crystal-field splitting d1 = 10.00 meV
spin-orbit d2 = d3 = 5.667 meV
ZONE CENTRE
Gamma9 level = 15.667 meV
upper Gamma7 level = 10.468 meV
lower Gamma7 level = -6.135 meV
Gamma9 minus upper Gamma7 = 5.198 meV
-(A1+A3) = 0.530, -(A2+A4) = 3.900
mass along c: formula 1.8868, matrix 1.8868 m0
mass in plane: formula 0.2564, matrix 0.2564 m0
mass along c, |A1| up 1 percent = 1.661 m0
mass along c, |A1| down 1 percent = 2.184 m0
linear coupling A7 (rough) = 0.009 eV nm
in-plane mass with A7 = 0.2712 m0
no spin-orbit: in-plane masses = 2.000, 0.137 m0
RANGE OF THE IN-PLANE MASS (A7 = 0)
quartic coefficient A5^2 E9/(2D) = 1.5980 per meV
k for 10 percent quartic term = 0.0800 1/nm
hole energy there = 0.855 meV
same energy as temperature = 9.9 K
true deviation there = 10.15 percent
hole energy 0.10 meV: k = 0.0261 1/nm, energy mass = 0.259 m0
hole energy 1.00 meV: k = 0.0875 1/nm, energy mass = 0.292 m0
hole energy 5.00 meV: k = 0.3400 1/nm, energy mass = 0.881 m0
hole energy 25.85 meV: k = 1.1063 1/nm, energy mass = 1.804 m0
USE AT ROOM TEMPERATURE
T = 300 K, kT = 25.85 meV
density-of-states mass, Gamma9 parabola = 0.499 m0
Nv, Gamma9 parabola = 8.838e+18 cm^-3
Nv, all six bands = 1.157e+20 cm^-3
ratio of the two Nv = 13.09
equivalent single-doublet mass = 2.771 m0
typical hole density (rough) = 5.0e+17 cm^-3
hole density / Nv (six bands) = 0.0043
POLARON SIZE (rough, isotropic weak coupling)
eps_inf = 5.3, eps_0 = 9.5, phonon = 91 meV
isotropic band of mass m_par: alpha = 1.40, mass increase about 23 percent
isotropic band of mass m_perp: alpha = 0.52, mass increase about 9 percent
ALL CHECKS PASSED
```
